Why ionic masses cancel from the harmonic static permittivity

Q: I replace the oxygen in a polar oxide by a heavier isotope and the infrared lines soften by about 5 %. Each polar mode contributes to the static permittivity in proportion to 1/ω². Should the lattice part of the permittivity not rise by about 10 %?

A: No. In a harmonic crystal it does not change, because the numerator of each contribution also contains the masses. A static field displaces the ions until the restoring forces balance the electric ones, and an ion at rest has no use for its mass.

Let me fix the assumptions. The crystal is an insulator with given structure and fixed cell. Its energy is quadratic in the ionic displacements and its dipole is linear in them. Electrons follow the ions adiabatically (Born-Oppenheimer), so forces and dipoles depend on where the nuclei are, not on how heavy they are.

Take one field direction first. Let u_k be the displacement of ion k, the same in every cell, and let Φ be the matrix of force constants at zero macroscopic field. Let Z_k be the Born charge in units of e: displacing ion k changes the cell dipole by eZ_k u_k, and a field E exerts the force eZ_k E on it. At rest,

Φu = eE Z.

The ionic polarization is P = e Zᵀu/V, with V the cell volume. Dividing by ε₀E gives the ionic part of the relative permittivity. With w = u/(eE), the displacement per unit of eE,

ε_s = ε∞ + C Zᵀw,  Φw = Z,  C = e²/(ε₀V).

Here ε∞ is the electronic part at clamped ions. No mass has entered.

Q: But Φ cannot be inverted. Moving the whole crystal costs no energy.

A: Two facts take care of that. The rows and columns of Φ sum to zero, so the equation has a solution only if the total force vanishes, which requires ΣZ_k = 0. The solution is then fixed up to a common translation t, and this adds tΣZ_k = 0 to the dipole. I assume that every other distortion costs energy.

Q: The phonon formula is full of masses. Where do they go?

A: Let M be the diagonal mass matrix. The modes follow from

M^(−1/2) Φ M^(−1/2) e_m = ω_m² e_m,

with orthonormal e_m. The displacement pattern is U_m = M^(−1/2) e_m. Multiplying the eigenvalue equation by M^(1/2), and using orthonormality, gives

ΦU_m = ω_m² M U_m,  U_mᵀ M U_n = δ_mn.

Expand the static displacement as w = Σ_n q_n U_n + translation. Put this into Φw = Z and multiply from the left by U_mᵀ:

Σ_n q_n ω_n² U_mᵀ M U_n = U_mᵀ Z,

so q_m = S_m/ω_m², with the mode charge S_m = ZᵀU_m. The translation carries no dipole, hence

Zᵀw = Σ_m q_m S_m = Σ_m S_m²/ω_m².

The left side is mass-free, so the sum on the right is too. In three dimensions Z has three columns, one per field direction, S_m is a vector, and S_m² becomes S_m S_mᵀ. The steps are the same.

Two ions show the cancellation openly. Take charges Z and −Z, spring K and reduced mass μ = M₁M₂/(M₁+M₂). The pattern with UᵀMU = 1 and its centre of mass at rest is U = (√μ/M₁, −√μ/M₂). Therefore

S = Z√μ(1/M₁ + 1/M₂) = Z/√μ,  ω² = K/μ,  S²/ω² = Z²/K.

Your estimate lowered ω² but held S² fixed.

Q: What if calculated Born charges do not quite sum to zero?

A: Then the mode sum acquires a spurious mass dependence. For two ions with charges Z₁ and Z₂,

S²/ω² = μ²(Z₁/M₁ − Z₂/M₂)²/K = [(M₂Z₁ − M₁Z₂)/(M₁+M₂)]²/K.

For Z₂ = −Z₁ this is Z₁²/K. Otherwise the masses remain. The neutrality sum rule should be imposed before the modes are summed.

Q: Does every polar frequency shift when I change a mass?

A: Not necessarily. Differentiate (Φ − ω²M)U = 0 with respect to M_k and multiply by Uᵀ. The term containing dU vanishes because Uᵀ(Φ − ω²M) = 0. For a nondegenerate mode this leaves

−dω²/dM_k − ω²U_k² = 0,

d ln ω/d ln M_k = −M_kU_k²/2 = −e_k²/2.

The number e_k² is the share of ion k in the mode's kinetic energy. A mode shifts to the extent that the altered ion moves in it. The shares sum to one, so scaling all masses by a factor s scales every frequency by 1/√s.

A polar mode can leave an ion at rest. Take three ions with charges +3, −2, −1 and masses 100, 16, 32 u. Let the springs be 50 N/m between the first and second, 100 N/m between the first and third, and 30 N/m between the last two. Try u₁ = 0 and u₃ = −u₂/2. The force on the first ion is 50u₂ + 100u₃ = 0. The restoring forces on the others are

80u₂ − 30u₃ = 95u₂,  130u₃ − 30u₂ = 190u₃.

Dividing by the masses gives 95/16 = 190/32, so this is a mode, at 317 cm⁻¹. Its dipole is proportional to −2u₂ − u₃ = −1.5u₂, which is not zero. Doubling the first mass leaves this frequency alone and lowers the other polar one from 280 to 256 cm⁻¹.

Q: Show me a case closer to an oxide I might use.

A: Take a five-ion model cell with the stoichiometry of In2O3: masses 115 and 16 u, nominal charges +3 and −2, V = 0.065 nm³ and ε∞ = 4. The springs from In1 to the three oxygens are 20, 40 and 60 N/m; those from In2 are 90, 60 and 50 N/m. I chose them to obtain a plausible permittivity and phonon range. All motion is along the field. These inputs give C = 44.6 N/m.

Solving the force balance with In1 held at zero gives w = −11.02 for In2 and −27.20, −26.61, −23.19 for the oxygens, in pm/nN. The force on In1 can be followed by hand:

20×27.20 + 40×26.61 + 60×23.19 ≈ 3000 (N/m)(pm/nN) = 3.

The springs pull In1 with −3 units of eE, which balances its electric force of +3. The dipole sum is

Zᵀw = 3(−11.02) − 2(−27.20 − 26.61 − 23.19) = 120.9 pm/nN = 0.1209 m/N.

Multiplying by C gives an ionic part of 5.39, so ε_s = 9.39.

Now diagonalize the mass-weighted matrix for three sets of masses, with springs, charges and volume fixed. Modes are listed by rising frequency, and I keep extra digits in the contributions C S_m²/ω_m² so that their sum can be followed.

O 16 u, In 115 u:
ω = 138.9, 329.5, 345.0, 373.9 cm⁻¹
contributions 0.4928 + 0.2267 + 0.0679 + 4.6070 = 5.3944

O 18 u, In 115 u:
ω = 138.6, 310.7, 325.8, 356.5 cm⁻¹
contributions 0.5076 + 0.1972 + 0.0737 + 4.6159 = 5.3944

O 16 u, In 230 u (a thought experiment):
ω = 99.1, 328.6, 343.2, 357.0 cm⁻¹
contributions 0.4307 + 0.4889 + 0.0488 + 4.4260 = 5.3944

All four frequencies move in both comparisons; the sum does not. Had I kept the first set's S_m² and used the second set's frequencies, the contributions would have been 0.495, 0.255, 0.076 and 5.068. Their sum of 5.89 is too large by 0.50, which is the error in your first estimate.

Q: The lowest line hardly notices the oxygen mass. Why?

A: Oxygen has only 3.7 % of that mode's kinetic energy at 16 u and 4.3 % at 18 u. With the mean share of 4.0 %, the shift formula gives

Δ ln ω ≈ −(0.040/2) ln(18/16) = −0.0024,

in agreement with the calculated −0.24 %. In the highest mode the oxygen share is about 81 %, and the shift is −4.7 %.

Q: The individual contributions change. So the cancellation is not mode by mode?

A: In general it is not. New masses change the eigenvectors, and the same static displacement is divided differently among the new patterns. If all masses are scaled by s, the eigenvectors stay the same, S_m² and ω_m² both scale as 1/s, and each contribution is fixed separately.

Q: Is there an optical quantity in which the masses do survive?

A: The total strength is one. The e_m together with the translation form a complete set, and the translation has zero mode charge, so

Σ_m S_m² = Zᵀ M^(−1/2) (Σ_m e_m e_mᵀ) M^(−1/2) Z = Σ_k Z_k²/M_k.

This governs the response well above the phonons, where inertia limits the motion. In the example √(CΣS_m²) falls from 828 to 789 cm⁻¹ when oxygen goes from 16 to 18 u.

At a finite frequency ω, without damping, the equation of motion replaces ω_m² by ω_m² − ω² in the denominator. Well below the lowest mode, 1/(ω_m² − ω²) ≈ 1/ω_m² + ω²/ω_m⁴, and

ε(ω) ≈ ε_s + Cω² Σ_m S_m²/ω_m⁴.

Since q_m = S_m/ω_m² and the patterns are M-orthonormal, the last sum is wᵀMw with the centre of mass at rest. The masses return through the kinetic energy. At 10 GHz this term is 6.8×10⁻⁶ for oxygen 16 u and 7.3×10⁻⁶ for 18 u. The lattice response is static for practical purposes at that frequency, within this undamped model.

Q: I also see longitudinal frequencies. They shift too, and the Lyddane-Sachs-Teller relation ties them to ε_s.

A: It gives a second view of the cancellation. In a longitudinal wave without free charge the displacement field vanishes: ε₀ε∞E + P = 0. With P = eZᵀu/V, the force eZE becomes −(C/ε∞)Z Zᵀu. The force-constant matrix is therefore Φ + (C/ε∞)ZZᵀ. In the basis of transverse modes, with Ω² the diagonal matrix of ω_m², the longitudinal problem has the matrix

Ω² + (C/ε∞) S Sᵀ = Ω[1 + b bᵀ]Ω,  b = √(C/ε∞) Ω⁻¹S.

The bracket has eigenvalue 1 + bᵀb along b and 1 in every perpendicular direction. Taking determinants,

Π_m ω_LO,m²/ω_TO,m² = 1 + (C/ε∞) Σ_m S_m²/ω_m² = ε_s/ε∞.

For the heavier oxygen the highest longitudinal frequency drops from 556 to 530 cm⁻¹, yet the product stays at 2.35, which is 9.39/4.

Q: All this is classical. Does zero-point motion spoil it?

A: Not in a harmonic crystal. For one mode with coordinate x, momentum p, stiffness K, mass μ and static force F,

p²/2μ + Kx²/2 − Fx = p²/2μ + K(x − F/K)²/2 − F²/2K.

The force moves the centre of the oscillator by F/K and leaves its level spacings alone. Every level has mean displacement F/K, so the thermal mean is F/K at any temperature and mass.

Conversely, a classical crystal in a fixed cell keeps a mass-free static response even when it is anharmonic. In the Boltzmann average the momentum integral factors out and cancels from the mean dipole. A mass effect at fixed cell therefore needs quantum motion together with anharmonicity, a nonlinear dipole, or an electronic polarizability that varies with the ionic displacements.

Q: How large is it?

A: I can give an order of magnitude. Treat the motion of both indium ions against the three oxygens in one cell as an independent oscillator, with K = 320 N/m, the sum of all springs. Its reduced mass is 230×48/278 = 39.7 u, or 43.7 u with the heavier oxygen.

For the anharmonicity use Morse-type bonds with inverse range a = 15 nm⁻¹, a rough choice. With s = ax,

(1 − e^(−s))² = s² − s³ + (7/12)s⁴ + …

For a displacement that is the same in every cell, opposed bonds cancel the cubic term, leaving V(x) = K[x²/2 + (7/24)a²x⁴]. The mean force balance is K⟨x⟩ + (7/6)Ka²⟨x³⟩ = F. Write x = ⟨x⟩ + ξ with nearly Gaussian ξ. To first order in ⟨x⟩, ⟨x³⟩ ≈ 3⟨x⟩⟨ξ²⟩, so

K_eff ≈ K(1 + 3.5a²⟨ξ²⟩).

Classically ⟨ξ²⟩ = k_BT/K, which is mass-free and lowers the response of this single oscillator by 1.0 % at 300 K. The sign of that classical change does not carry over to a lattice. There the bonds fluctuate separately and the cubic term returns at second order. In a classical Morse chain of fixed length the quartic term adds 3.5a²k_BT to each bond stiffness and the cubic term removes 4.5a²k_BT, so with two bonds of 160 N/m the response rises by 0.6 %. The isotope shift is less sensitive. In that chain, with masses 230 and 48 or 54 u and the relative change applied to the ionic part 5.39, it is +0.0012 at 300 K and +0.0020 at 10 K with the cubic term, and +0.0012 and +0.0024 without it. In quantum mechanics, to leading order,

⟨ξ²⟩ = [ħ/(2√(Kμ))] coth(ħω/2k_BT).

Here ω = √(K/μ). At fixed K the fluctuation equals (ħω/2K) coth(ħω/2k_BT), which grows with ω. It is therefore smaller for a heavier ion, so the heavier crystal is slightly easier to polarize. Numerical diagonalization of the quartic oscillator gives a change in ε_s of +0.001 at 300 K and +0.002 at 10 K for oxygen 16 to 18 u.

Single bonds fluctuate more than this collective coordinate. If every spring of the model gets the same kind of quartic term, and its stiffness is averaged self-consistently over the fluctuations of all four modes, the changes grow to about +0.003 and +0.007.

Q: And the lattice parameter? Heavier isotopes can change that as well.

A: Let v = ΔV/V, let B be the bulk modulus, and let all mode frequencies scale as V^(−γ). Each oscillator's free energy F_m obeys ω∂F_m/∂ω = E_m, its thermal energy including the zero-point part. Minimizing BVv²/2 + ΣF_m(v) near v = 0 gives

BVv − γE_vib = 0,  v = γE_vib/(BV).

I use rough values γ = 1.5 and B = 170 GPa, and count the four model modes in three directions. Numerical minimization at 300 K gives a contraction of 1.1×10⁻⁴ for the heavier oxygen. The springs scale as V^(−2γ) and C as 1/V, so at fixed charges the ionic part scales as V^(2γ−1) = V². The change is 5.39×2×(−1.1×10⁻⁴) ≈ −0.001.

This nearly cancels the single-oscillator estimate at 300 K, but not the one with all bonds, and a and γ are rough choices in any case. With the inputs used here, each effect is between about 0.001 and 0.007 in size. Taking a = 10 nm⁻¹ divides the anharmonic ones by 2.1 to 2.2, and a = 20 nm⁻¹ multiplies them by 1.6 to 1.7, so all stay far below the 0.50 of the mistaken estimate. A change of ε∞ with isotope mass is not included.

Q: How does the model compare with a real In2O3 film?

A: The crystal has a 40-atom primitive cell and many more infrared modes than my four. A permittivity near 9 and phonons of a few hundred cm⁻¹ are in the rough range of the oxide, but I chose the springs to put them there. The individual mode strengths are not predictions for the material.

A field of 1 MV/cm is a minor concern for the linearity of the lattice response, though a real film may leak or break down before it is reached. It displaces the coordinate above by x₀ = 6eE/K = 0.30 pm, and the quartic force reduces the response by a fraction (7/6)a²x₀² ≈ 2×10⁻⁵. With the quartic term on every spring of the five-ion model the fraction is 3×10⁻⁵.

The assumption of an insulator needs more care, since In2O3 can be n-type. For carriers of density n obeying Boltzmann statistics, a small potential φ induces the charge density −ne²φ/(k_BT). Adding this to Poisson's equation at wavevector q gives

ε(q) = ε_s[1 + 1/(qλ)²],  λ² = ε₀ε_s k_BT/(ne²).

For n = 10¹⁷ cm⁻³ at 300 K, λ = 11.6 nm. With an assumed effective mass of 0.2 electron masses, n is 0.045 of the band's effective density of states, so Boltzmann statistics are reasonable. In a film doped to 10¹⁹ cm⁻³ they are not: the carriers are degenerate, and the formula makes λ too short. At qλ = 1 the carriers double the static response, and at longer wavelengths they dominate it.

Q: Then what should I conclude if my two isotopic films differ by 5 % in static permittivity?

A: On these estimates, the mass itself is an unlikely cause. I would first compare density, phase, carrier concentration and electrode contributions. The estimates assume a stable lattice with modest anharmonicity. Near a ferroelectric instability the harmonic stiffness of one mode is small, quantum fluctuations can be a large part of what remains, and isotope substitution can then change the permittivity strongly.
